**Finite resistance and contact heating of an elastic conductor**

The program examines a conductor with transmission \(T(E)\) between reservoirs at electrochemical potentials \(\mu_L\) and \(\mu_R\), where \(V=(\mu_L-\mu_R)/e\). For \(M\) open ballistic modes the resistance is \(h/(2e^2M)\), and the power \(IV\) is released in the reservoirs. Two tight-binding half chains are joined and evolved by the Schrödinger equation, and the program asserts that their current, heat rates and density drop agree with the transmission formulas. It also asserts that the junction region takes up less than 1% of \(IV\), and that averaging over both current directions gives each reservoir half. The output shows an uneven split of 0.573 to 0.427 for an asymmetric scatterer, with about \(10^{-5}\) of \(IV\) in the junction region. For a 5 nm free-electron wire with hard walls and the Fermi energy fixed at 7 eV, it gives 345 modes and 37.4 Ω. The negative source heat at 0.1 mV counts only the Peltier heat carried by the wire. Free-electron leads with a fixed mean free path carry nearly the same Peltier heat, so almost all of this term cancels at the junction, and the sign of the remainder depends on the lead model. Further assertions cover the mode count, the thermal current and the distance over which electrons on random flights first pass energy to the lattice of the leads. The lead parameters and the sizes of neglected effects are rough estimates.

## Verification by program

```python
"""
Result under test: a conductor with purely elastic transmission T(E) has
  I       = (2e/h) Int T (fL - fR) dE          (finite resistance h/(2 e^2 M))
  Q_right = (2/h)  Int T (E - muR)(fL - fR) dE (heat released in right lead)
  Q_left  = (2/h)  Int T (muL - E)(fL - fR) dE (heat released in left lead)
  Q_left + Q_right = I V, with no heat released in the conductor itself.
fL, fR: Fermi functions of the leads; muL, muR: their electrochemical
potentials; M: number of open modes; V = (muL - muR)/e.
The chain tests use hopping = hbar = 1 and one spin, so 2/h becomes 1/(2 pi).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

# ---------- Part 1: Schroedinger dynamics of two joined half chains ----------
HALF = 300                      # sites in each half
CHAIN_KT = 0.1                  # temperature in units of the hopping
T_START, T_END = 80.0, 180.0    # before reflections from the far ends return
LEFT = slice(0, HALF - 10)
RIGHT = slice(HALF + 10, 2 * HALF)


def join_and_evolve(barrier, mu_left, mu_right):
    """Rates of particle number and energy in each lead, and site densities."""
    size = 2 * HALF
    ham = -np.eye(size, k=1) - np.eye(size, k=-1)
    ham[HALF - 1, HALF - 1], ham[HALF, HALF] = barrier
    rho_start = np.zeros((size, size))
    for part, mu in ((slice(0, HALF), mu_left), (slice(HALF, size), mu_right)):
        energy, state = np.linalg.eigh(ham[part, part])
        rho_start[part, part] = (state * expit((mu - energy) / CHAIN_KT)) @ state.T
    energy, state = np.linalg.eigh(ham)
    records = []
    for time in (T_START, T_END):
        evolve = (state * np.exp(-1j * energy * time)) @ state.T
        rho = (evolve @ rho_start @ evolve.conj().T).real
        records.append([np.trace(rho[LEFT, LEFT]), np.trace(rho[RIGHT, RIGHT]),
                        np.sum(ham[LEFT, LEFT] * rho[LEFT, LEFT]),
                        np.sum(ham[RIGHT, RIGHT] * rho[RIGHT, RIGHT])])
    rates = (np.array(records[1]) - np.array(records[0])) / (T_END - T_START)
    return rates, np.diag(rho)


# Wave-matching transmission through the two barrier sites, on a k grid.
k_count = 20000
k = (np.arange(k_count) + 0.5) * np.pi / k_count
dk = np.pi / k_count
band = -2 * np.cos(k)
speed = 2 * np.sin(k)


def transmission(barrier):
    psi2, psi1 = np.exp(2j * k), np.exp(1j * k)
    psi0 = (barrier[1] - band) * psi1 - psi2
    psi_m1 = (barrier[0] - band) * psi0 - psi1
    incoming = (psi_m1 - psi0 * np.exp(1j * k)) / (np.exp(-1j * k) - np.exp(1j * k))
    return 1 / np.abs(incoming) ** 2


bias = 0.4
clean_ratio = []
for mu_mean in (-1.0, 0.0):
    rates, density = join_and_evolve((0.0, 0.0), mu_mean + bias / 2, mu_mean - bias / 2)
    clean_ratio.append(rates[1] * 2 * np.pi / bias)
    assert abs(clean_ratio[-1] - 1) < 0.01
    if mu_mean == -1.0:
        clean_density = density

mu_mean = -1.0
mu_l, mu_r = mu_mean + bias / 2, mu_mean - bias / 2
f_l = expit((mu_l - band) / CHAIN_KT)
f_r = expit((mu_r - band) / CHAIN_KT)
n_l, n_r = np.sum(f_l) * dk / np.pi, np.sum(f_r) * dk / np.pi
near_left, near_right = slice(HALF - 80, HALF - 30), slice(HALF + 30, HALF + 80)
clean_left, clean_right = clean_density[near_left].mean(), clean_density[near_right].mean()
clean_level = ((clean_left + clean_right) / 2 - n_r) / (n_l - n_r)
assert abs(clean_level - 0.5) < 0.03
assert abs(clean_left - clean_right) < 0.03 * (n_l - n_r)

barrier = (1.2, 0.4)
trans = transmission(barrier)
window = trans * (f_l - f_r) * speed * dk / (2 * np.pi)
flow_formula = np.sum(window)
heat_right_formula = np.sum(window * (band - mu_r))
heat_left_formula = np.sum(window * (mu_l - band))
drop_formula = np.sum((1 - trans) * (f_l - f_r)) * dk / np.pi / (n_l - n_r)

rates, density = join_and_evolve(barrier, mu_l, mu_r)
flow = rates[1]
power_chain = bias * flow
heat_left = rates[2] - mu_l * rates[0]
heat_right = rates[3] - mu_r * rates[1]
heat_wire = -(rates[2] + rates[3]) + mu_mean * (rates[0] + rates[1])
drop = (density[near_left].mean() - density[near_right].mean()) / (n_l - n_r)
assert abs(flow / flow_formula - 1) < 0.01
assert abs(heat_right - heat_right_formula) < 0.01 * power_chain
assert abs(heat_left - heat_left_formula) < 0.01 * power_chain
assert abs(heat_left + heat_right - power_chain) < 0.01 * power_chain
assert abs(heat_wire) < 0.01 * power_chain
assert abs(heat_right - heat_left) > 0.05 * power_chain   # split is unequal here
assert abs(drop - drop_formula) < 0.03

rates_rev, _ = join_and_evolve(barrier, mu_r, mu_l)
heat_right_rev = rates_rev[3] - mu_l * rates_rev[1]
right_average = (heat_right + heat_right_rev) / 2
assert abs(right_average - power_chain / 2) < 0.01 * power_chain

# ---------- Part 2: short free-electron wire, rough copper regime ----------
fermi_ev, width_nm, length_nm, temp_k = 7.0, 5.0, 5.0, 300.0
free_path_nm, collisions = 40.0, 10.0       # rough inputs for the leads
kt = sc.k * temp_k / sc.e                   # eV
k_f = np.sqrt(2 * sc.m_e * fermi_ev * sc.e) / sc.hbar
v_f = sc.hbar * k_f / sc.m_e
unit_ev = (sc.hbar * np.pi / (width_nm * 1e-9)) ** 2 / (2 * sc.m_e) / sc.e
numbers = np.arange(1, 41)
levels = np.sort((unit_ev * (numbers[:, None] ** 2 + numbers[None, :] ** 2)).ravel())
modes = int(np.sum(levels < fermi_ev))

# Independent mode count from the finite-difference transverse equation.
points = 2000
step = width_nm * 1e-9 / (points + 1)
kinetic = sc.hbar ** 2 / (2 * sc.m_e * step ** 2) / sc.e
one_axis = eigh_tridiagonal(np.full(points, 2 * kinetic), np.full(points - 1, -kinetic),
                            eigvals_only=True, select='i', select_range=(0, 39))
assert int(np.sum(one_axis[:, None] + one_axis[None, :] < fermi_ev)) == modes
area = (width_nm * 1e-9) ** 2
modes_area = k_f ** 2 * area / (4 * np.pi)
modes_smooth = modes_area - k_f * 4 * width_nm * 1e-9 / (4 * np.pi) + 0.25
assert abs(modes_smooth / modes - 1) < 0.05

grid = np.linspace(fermi_ev - 1, fermi_ev + 1, 400001)
d_e = grid[1] - grid[0]
open_modes = np.searchsorted(levels, grid, side='right')


def wire(volts):
    """Current to the right (A), heat in left and right lead (W)."""
    mu1, mu2 = fermi_ev + volts / 2, fermi_ev - volts / 2
    spectrum = open_modes * (expit((mu1 - grid) / kt) - expit((mu2 - grid) / kt)) * d_e
    scale = 2 * sc.e ** 2 / sc.h
    current = scale * np.sum(spectrum)
    closed = scale * kt * np.sum(np.logaddexp(0, (mu1 - levels) / kt)
                                 - np.logaddexp(0, (mu2 - levels) / kt))
    assert abs(current / closed - 1) < 1e-3
    return (current, scale * np.sum(spectrum * (mu1 - grid)),
            scale * np.sum(spectrum * (grid - mu2)))


r_mode = sc.h / (2 * sc.e ** 2)
volts_high, volts_low = 0.010, 0.0001
i_high, left_high, right_high = wire(volts_high)
i_rev, left_rev, right_rev = wire(-volts_high)
i_low, left_low, right_low = wire(volts_low)
resistance = volts_high / i_high

# ---------- Part 3: where in the leads the energy first reaches the lattice ----------
relax_nm = free_path_nm * np.sqrt(collisions / 3)
rng = np.random.default_rng(7)
walkers = 100000
position = np.zeros((walkers, 3))
alive = np.arange(walkers)
while alive.size:
    direction = rng.normal(size=(alive.size, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    position[alive] += direction * rng.exponential(free_path_nm, alive.size)[:, None]
    alive = alive[rng.random(alive.size) > 1 / collisions]
distance = np.linalg.norm(position, axis=1)
rms_nm = np.sqrt(np.mean(distance ** 2))
inside = np.mean(distance < 3 * relax_nm)
inside_diffusion = 1 - 4 * np.exp(-3)
assert abs(rms_nm / (np.sqrt(6) * relax_nm) - 1) < 0.02
assert abs(inside - inside_diffusion) < 0.03   # diffusion limit, finite collisions

# Sizes of neglected effects
tau = free_path_nm * 1e-9 / v_f
electron_density = k_f ** 3 / (3 * np.pi ** 2)
resistivity = sc.m_e / (electron_density * sc.e ** 2 * tau)
heat_conductivity = np.pi ** 2 / 3 * (sc.k / sc.e) ** 2 * temp_k / resistivity
spreading = resistivity / (2 * width_nm * 1e-9 / np.sqrt(np.pi))
warming = i_high * volts_high / 2 / (2 * np.pi * heat_conductivity * relax_nm * 1e-9)
blur_mev = sc.hbar ** 2 / (2 * sc.m_e * (length_nm * 1e-9) ** 2) / sc.e * 1e3

print("CHAIN TEST (hopping = hbar = 1, one spin)")
print(f"bias {bias:.1f}, kT {CHAIN_KT:.1f}, mean potential {mu_mean:.1f}")
print(f"clean conductance / (e^2/h), mean -1: {clean_ratio[0]:.4f}")
print(f"clean conductance / (e^2/h), mean  0: {clean_ratio[1]:.4f}")
print(f"clean wire level between leads (0..1): {clean_level:.3f}")
print(f"barrier site energies: {barrier[0]:.1f}, {barrier[1]:.1f}")
print(f"barrier current, dynamics: {flow:.5f}")
print(f"barrier current, formula:  {flow_formula:.5f}")
print(f"right heat / IV, dynamics: {heat_right / power_chain:.4f}")
print(f"right heat / IV, formula:  {heat_right_formula / (bias * flow_formula):.4f}")
print(f"left heat / IV, dynamics:  {heat_left / power_chain:.4f}")
print(f"left heat / IV, formula:   {heat_left_formula / (bias * flow_formula):.4f}")
print(f"|heat in wire| / IV:       {abs(heat_wire) / power_chain:.1e}")
print(f"right heat / IV, mean of both directions: {right_average / power_chain:.4f}")
print(f"density drop share at barrier, dynamics: {drop:.3f}")
print(f"density drop share at barrier, formula:  {drop_formula:.3f}")
print("WIRE EXAMPLE")
print(f"Fermi energy {fermi_ev:.1f} eV, temperature {temp_k:.0f} K, kT {kt * 1e3:.2f} meV")
print(f"width {width_nm:.1f} nm, length {length_nm:.1f} nm")
print(f"Fermi wavenumber {k_f * 1e-9:.2f} 1/nm, speed {v_f * 1e-6:.2f} nm/fs")
print(f"straight transit time at Fermi speed: {length_nm * 1e-9 / v_f * 1e15:.2f} fs")
print(f"open modes M: {modes}")
print(f"mode estimate, area only: {modes_area:.1f}; with edges: {modes_smooth:.1f}")
print(f"h/(2e^2): {r_mode:.1f} ohm")
print(f"h/(2e^2 M): {r_mode / modes:.2f} ohm")
print(f"resistance at 300 K: {resistance:.2f} ohm")
print(f"HIGH BIAS {volts_high * 1e3:.1f} mV")
print(f"current {i_high * 1e6:.1f} uA, density {i_high / area * 1e-4:.2e} A/cm2")
print(f"power IV: {i_high * volts_high * 1e6:.3f} uW")
print(f"source heat {left_high * 1e6:.3f} uW, drain heat {right_high * 1e6:.3f} uW")
print(f"reversed: left {left_rev * 1e6:.3f} uW, right {right_rev * 1e6:.3f} uW")
print(f"source heat per electron: {left_high / i_high * 1e3:.2f} meV")
print(f"drain heat per electron:  {right_high / i_high * 1e3:.2f} meV")
print(f"LOW BIAS {volts_low * 1e3:.1f} mV")
print(f"current {i_low * 1e6:.3f} uA, density {i_low / area * 1e-4:.2e} A/cm2")
print(f"power IV: {i_low * volts_low * 1e9:.3f} nW")
print(f"source heat {left_low * 1e9:.3f} nW, drain heat {right_low * 1e9:.3f} nW")
print(f"Peltier part per electron: {(right_low - left_low) / (2 * i_low) * 1e3:.3f} meV")
print("LEADS AND NEGLECTED EFFECTS (rough)")
print(f"lead mean free path {free_path_nm:.0f} nm, collisions per loss {collisions:.0f}")
print(f"energy relaxation length: {relax_nm:.0f} nm")
print(f"rms distance of first transfer to lattice, random flights: {rms_nm:.0f} nm")
print(f"first-transfer share within 3 relaxation lengths: {inside:.3f}")
print(f"same share, diffusion formula: {inside_diffusion:.3f}")
print(f"collisions in wire, straight motion only, length/path: {length_nm / free_path_nm:.3f}")
print(f"heat share inside wire, straight motion only: {length_nm / free_path_nm / collisions:.4f}")
print(f"resistance factor if surfaces diffuse: {1 + length_nm / width_nm:.1f}")
print(f"lead resistivity: {resistivity * 1e8:.2f} uohm cm")
print(f"spreading resistance, short-path formula (too high here): {spreading:.2f} ohm")
print(f"lead heat conductivity: {heat_conductivity:.0f} W/(m K)")
print(f"lead warming one relaxation length from wire, high bias: {warming * 1e3:.1f} mK")
print(f"tunnelling energy scale from length: {blur_mev:.2f} meV")
print("all tests passed")
```

Printed output:

```
CHAIN TEST (hopping = hbar = 1, one spin)
bias 0.4, kT 0.1, mean potential -1.0
clean conductance / (e^2/h), mean -1: 0.9995
clean conductance / (e^2/h), mean  0: 1.0000
clean wire level between leads (0..1): 0.497
barrier site energies: 1.2, 0.4
barrier current, dynamics: 0.03685
barrier current, formula:  0.03685
right heat / IV, dynamics: 0.5733
right heat / IV, formula:  0.5733
left heat / IV, dynamics:  0.4267
left heat / IV, formula:   0.4267
|heat in wire| / IV:       1.6e-05
right heat / IV, mean of both directions: 0.5000
density drop share at barrier, dynamics: 0.428
density drop share at barrier, formula:  0.428
WIRE EXAMPLE
Fermi energy 7.0 eV, temperature 300 K, kT 25.85 meV
width 5.0 nm, length 5.0 nm
Fermi wavenumber 13.55 1/nm, speed 1.57 nm/fs
straight transit time at Fermi speed: 3.19 fs
open modes M: 345
mode estimate, area only: 365.5; with edges: 344.2
h/(2e^2): 12906.4 ohm
h/(2e^2 M): 37.41 ohm
resistance at 300 K: 37.37 ohm
HIGH BIAS 10.0 mV
current 267.6 uA, density 1.07e+09 A/cm2
power IV: 2.676 uW
source heat 1.251 uW, drain heat 1.425 uW
reversed: left 1.425 uW, right 1.251 uW
source heat per electron: 4.68 meV
drain heat per electron:  5.32 meV
LOW BIAS 0.1 mV
current 2.676 uA, density 1.07e+07 A/cm2
power IV: 0.268 nW
source heat -0.731 nW, drain heat 0.999 nW
Peltier part per electron: 0.323 meV
LEADS AND NEGLECTED EFFECTS (rough)
lead mean free path 40 nm, collisions per loss 10
energy relaxation length: 73 nm
rms distance of first transfer to lattice, random flights: 179 nm
first-transfer share within 3 relaxation lengths: 0.799
same share, diffusion formula: 0.801
collisions in wire, straight motion only, length/path: 0.125
heat share inside wire, straight motion only: 0.0125
resistance factor if surfaces diffuse: 2.0
lead resistivity: 1.66 uohm cm
spreading resistance, short-path formula (too high here): 2.93 ohm
lead heat conductivity: 443 W/(m K)
lead warming one relaxation length from wire, high bias: 6.6 mK
tunnelling energy scale from length: 1.52 meV
all tests passed
```
